# Solving the singular linear system for the KLI constants: a program that tests the result

```python
"""
KLI constants c from (1 - M) c = b, tested on the magnesium atom.

Result under test, for one spin channel with orbital densities n_i, n = sum n_i:
    v_x = v_S + sum_i c_i n_i / n,    c_i = integral n_i (v_x - u_i)
    M_ij = integral n_i n_j / n,      b_i = integral n_i (v_S - u_i)
1 - M is singular (null vector: all ones), b is consistent with it, and
setting c = 0 for the highest orbital leaves a positive definite system,
provided that overlaps link all orbitals, directly or through others.
u_i is the orbital exchange potential, v_S = sum n_i u_i / n.
Rydberg atomic units: kinetic operator -nabla^2, repulsion 2/r12, bohr.
Radial orbitals P(r) = r R(r); closed shells, so u_i and v_x are spherical.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import eval_legendre, roots_jacobi
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
Z = 12
R_MAX, MAP_LENGTH = 25.0, 2.0
SHELL_L = [0, 0, 1, 0]                       # 1s, 2s, 2p, 3s
G = np.array([2 * l + 1 for l in SHELL_L], dtype=float)
SHELL_NAMES = ["1s", "2s", "2p", "3s"]
ORB_NAMES = ["1s", "2s", "2px", "2py", "2pz", "3s"]
ORB = np.array([0, 1, 2, 2, 2, 3])           # shell of each orbital
HIGHEST = 5

# Angular averages of products of orbital angular densities (4 pi Y^2).
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
one = np.ones_like(ct)
ang = np.array([one, one, 3 * (st * np.cos(ph))**2,
                3 * (st * np.sin(ph))**2, 3 * ct**2, one])
ang_weight = w_t[:, None] * one / 32
ANGULAR = np.einsum("iab,jab,ab->ij", ang, ang, ang_weight)

# Multipole coefficients of exchange with a full shell.
EXCHANGE = {}
for la in (0, 1):
    for lb in (0, 1):
        EXCHANGE[la, lb] = [
            (k, (2 * lb + 1) * float(wigner_3j(la, k, lb, 0, 0, 0)**2))
            for k in range(abs(la - lb), la + lb + 1, 2)]


class RadialMesh:
    """Legendre-Lobatto mesh on 0 < r < R_MAX with zero boundary values."""

    def __init__(self, order):
        inner = roots_jacobi(order - 1, 1, 1)[0]
        x = np.concatenate(([-1.0], inner, [1.0]))
        leg = eval_legendre(order, x)
        w = 2 / (order * (order + 1) * leg**2)
        dx = x[:, None] - x[None, :]
        np.fill_diagonal(dx, 1.0)
        diff = leg[:, None] / leg[None, :] / dx
        np.fill_diagonal(diff, 0.0)
        diff -= np.diag(diff.sum(axis=1))
        alpha = 2 * MAP_LENGTH / R_MAX
        r = MAP_LENGTH * (1 + x) / (1 - x + alpha)
        jac = MAP_LENGTH * (2 + alpha) / (1 - x + alpha)**2
        d_in = diff[:, 1:-1]
        self.stiff = d_in.T @ ((w / jac)[:, None] * d_in)
        self.r = r[1:-1]
        self.weight = (w * jac)[1:-1]
        self.green = [np.linalg.inv(self.stiff + np.diag(
            self.weight * k * (k + 1) / self.r**2)) for k in range(3)]

    def integrate(self, f):
        return f @ self.weight

    def coulomb(self, k, f):
        """Integral of r_<^k / r_>^(k+1) times f(r')."""
        edge = self.integrate(self.r**k * f) / R_MAX**k
        inner = self.green[k] @ ((2 * k + 1) * self.weight * f / self.r)
        return (inner + edge * (self.r / R_MAX)**(k + 1)) / self.r

    def states(self, l, potential, count):
        s = np.sqrt(self.weight)
        h = self.stiff / np.outer(s, s)
        h = h + np.diag(potential + l * (l + 1) / self.r**2)
        e, v = np.linalg.eigh(0.5 * (h + h.T))
        return e[:count], (v[:, :count] / s[:, None]).T


def exchange_action(mesh, P):
    """Radial part of u_i phi_i for each shell."""
    out = np.zeros_like(P)
    for a, la in enumerate(SHELL_L):
        for b, lb in enumerate(SHELL_L):
            for k, coef in EXCHANGE[la, lb]:
                out[a] -= 2 * coef * mesh.coulomb(k, P[a] * P[b]) * P[b]
    return out


def exchange_energy(mesh, P):
    """Exchange energy of one spin channel."""
    return 0.5 * G @ mesh.integrate(P * exchange_action(mesh, P))


def kli_system(mesh, P):
    dens = P**2
    rho = G @ dens
    action = exchange_action(mesh, P)
    slater = G @ (P * action) / rho
    u_mean = mesh.integrate(P * action)
    s_mean = mesh.integrate(dens * slater)
    overlap = (dens * mesh.weight / rho) @ dens.T
    M = ANGULAR * overlap[np.ix_(ORB, ORB)]
    return dens, rho, slater, u_mean, s_mean, M, (s_mean - u_mean)[ORB]


def solve_dropping(M, b, dropped):
    keep = [i for i in range(len(b)) if i != dropped]
    c = np.zeros(len(b))
    A = np.eye(len(b)) - M
    c[keep] = np.linalg.solve(A[np.ix_(keep, keep)], b[keep])
    return c


def solve_atom(order):
    mesh = RadialMesh(order)
    screen = 2 * (Z - 1) * (1 - np.exp(-2 * mesh.r)) / mesh.r
    for cycle in range(1, 301):
        pot = -2 * Z / mesh.r + screen
        e_s, p_s = mesh.states(0, pot, 3)
        e_p, p_p = mesh.states(1, pot, 1)
        eps = np.array([e_s[0], e_s[1], e_p[0], e_s[2]])
        P = np.array([p_s[0], p_s[1], p_p[0], p_s[2]])
        dens, rho, slater, u_mean, s_mean, M, b = kli_system(mesh, P)
        c = solve_dropping(M, b, HIGHEST)
        vx = slater + c @ dens[ORB] / rho
        hartree = 4 * mesh.coulomb(0, rho)
        change = mesh.integrate(rho * np.abs(hartree + vx - screen))
        if change < 1e-7:
            break
        screen = screen + 0.4 * (hartree + vx - screen)
    assert change < 1e-7, change
    energy = (2 * G @ eps - 2 * mesh.integrate(rho * screen)
              + mesh.integrate(rho * hartree) + G @ u_mean)
    return mesh, P, eps, c, vx, energy, cycle


# Mesh check on the one-electron ion, whose lowest level is -Z^2.
mesh, P, eps, c, vx, energy, cycles = solve_atom(140)
bare = mesh.states(0, -2 * Z / mesh.r, 1)[0][0]
assert abs(bare + Z**2) < 1e-5
coarse = solve_atom(100)
mesh_change = np.max(np.abs(coarse[3] - c))
assert mesh_change < 2e-5 and abs(coarse[5] - energy) < 1e-4

dens, rho, slater, u_mean, s_mean, M, b = kli_system(mesh, P)
A = np.eye(6) - M

# u_i is the derivative of the exchange energy: finite differences.
bump = mesh.r**2 * np.exp(-1.5 * mesh.r)
action = exchange_action(mesh, P)
for a in range(4):
    step = np.zeros_like(P)
    step[a] = 1e-3 * bump
    numeric = (exchange_energy(mesh, P + step)
               - exchange_energy(mesh, P - step)) / 2e-3
    analytic = 2 * G[a] * mesh.integrate(bump * action[a])
    assert abs(numeric - analytic) < 1e-5 * (1 + abs(analytic))

# Singular matrix, one-dimensional null space, consistent right-hand side.
spectrum, vectors = np.linalg.eigh(A)
assert np.max(np.abs(M.sum(axis=1) - 1)) < 1e-10
assert abs(spectrum[0]) < 1e-10 and spectrum[1] > 1e-3
assert np.ptp(vectors[:, 0]) < 1e-8
assert abs(b.sum()) < 1e-9 and np.max(np.abs(b)) > 1e-2
trial = np.random.default_rng(1).normal(size=6)
pairs = 0.5 * np.sum(M * (trial[:, None] - trial[None, :])**2)
assert abs(trial @ A @ trial - pairs) < 1e-10
reduced_spectrum = np.linalg.eigvalsh(A[:5, :5])
assert reduced_spectrum[0] > 1e-3

# All six definitions of c_i hold, the deleted one included.
from_definition = (mesh.integrate(dens * vx) - u_mean)[ORB]
assert np.max(np.abs(from_definition - c)) < 1e-8
assert np.ptp(c[2:5]) < 1e-9

# Independent road: repeat the definition of c_i, never forming M.
c_shell = np.zeros(4)
last_change, passes, contraction = 1.0, 0, None
while last_change > 1e-12 and passes < 20000:
    trial_vx = slater + (G * c_shell) @ dens / rho
    new = mesh.integrate(dens * trial_vx) - u_mean
    new -= new[3]
    new_change = np.max(np.abs(new - c_shell))
    if contraction is None and new_change < 1e-9:
        contraction = new_change / last_change
    c_shell, last_change, passes = new, new_change, passes + 1
assert np.max(np.abs(c_shell[ORB] - c)) < 1e-8
second_M = 1 - spectrum[1]
assert abs(contraction - second_M) < 1e-2

# Dropping another orbital shifts all constants and spoils the tail.
c_wrong = solve_dropping(M, b, 0)
vx_wrong = slater + c_wrong @ dens[ORB] / rho
assert np.max(np.abs(c_wrong - (c - c[0]))) < 1e-8
far = int(np.argmin(np.abs(mesh.r - 15)))
assert abs(mesh.r[far] * vx[far] + 2) < 1e-3
assert abs(vx_wrong[far] - vx[far] + c[0]) < 1e-7
assert abs(c[0]) > 1e-2

# Two groups of orbitals without overlap: two zero eigenvalues.
t = (np.arange(400) + 0.5) / 400
s1, s2, zero = 2*np.sin(np.pi*t)**2, 2*np.sin(2*np.pi*t)**2, 0*t
box = np.array([np.r_[s1, zero], np.r_[s2, zero],
                np.r_[zero, s1], np.r_[zero, s2]])
M_box = (box / box.sum(axis=0)) @ box.T / 400
box_spectrum = np.linalg.eigvalsh(np.eye(4) - M_box)
box_reduced = np.linalg.eigvalsh((np.eye(4) - M_box)[:3, :3])
assert np.sum(np.abs(box_spectrum) < 1e-10) == 2
assert abs(box_reduced[0]) < 1e-10

# Separate Hartree-Fock calculation in an even-tempered Gaussian basis.
basis = [[0, [0.02 * 2.0**k, 1.0]] for k in range(22)]
basis += [[1, [0.05 * 2.0**k, 1.0]] for k in range(14)]
mol = gto.M(atom="Mg 0 0 0", basis={"Mg": basis}, verbose=0)
hf = scf.RHF(mol)
hf_energy = 2 * hf.kernel()
assert hf.converged
assert 0 < energy - hf_energy < 0.03

print("Mg atom, self-consistent KLI, exchange only, nonrelativistic")
print(f"nuclear charge Z = {Z}, mesh radius = {R_MAX:.1f} bohr")
print(f"self-consistency cycles = {cycles}")
print("matrix M (no unit), order " + " ".join(ORB_NAMES))
for name, row in zip(ORB_NAMES, M):
    print(f"  {name:4s}" + " ".join(f"{value:8.5f}" for value in row))
print("shell: mean u_i, mean v_S, b_i, orbital energy (Ry)")
for a, name in enumerate(SHELL_NAMES):
    print(f"  {name}: {u_mean[a]:10.5f} {s_mean[a]:10.5f} "
          f"{s_mean[a] - u_mean[a]:10.5f} {eps[a]:10.5f}")
print(f"sum of b over six orbitals: size below 1e-9 Ry: {abs(b.sum()) < 1e-9}")
print("eigenvalues of 1 - M (no unit): "
      + " ".join(f"{abs(value):.5f}" for value in spectrum))
print("eigenvalues of reduced matrix (no unit): "
      + " ".join(f"{value:.5f}" for value in reduced_spectrum))
print("KLI constants with 3s dropped")
for i, name in enumerate(ORB_NAMES):
    print(f"  c({name}) = {c[i]:.5f} Ry = {c[i] * RY_EV:.4f} eV")
print("constants with 1s dropped instead (Ry): "
      + " ".join(f"{value:.5f}" for value in c_wrong))
print(f"tail point r = {mesh.r[far]:.4f} bohr")
print(f"  -2/r = {-2 / mesh.r[far]:.5f} Ry")
print(f"  v_x, 3s dropped = {vx[far]:.5f} Ry")
print(f"  v_x, 1s dropped = {vx_wrong[far]:.5f} Ry")
print(f"repeated definition: passes to 1e-12 Ry = {passes}")
print(f"  measured contraction per pass = {contraction:.4f}")
print(f"  largest eigenvalue of M below one = {second_M:.4f}")
print(f"largest change of c between meshes = {mesh_change:.1e} Ry")
print(f"KLI total energy = {energy:.4f} Ry = {energy * RY_EV:.2f} eV")
print(f"Hartree-Fock energy, Gaussian basis = {hf_energy:.4f} Ry")
print(f"KLI minus Gaussian-basis Hartree-Fock (lower bound on the gap) = {energy - hf_energy:.4f} Ry")
print("two separate boxes, eigenvalues of 1 - M (no unit): "
      + " ".join(f"{abs(value):.4f}" for value in box_spectrum))
print("all assertions hold")
```

Running it gives:

```
Mg atom, self-consistent KLI, exchange only, nonrelativistic
nuclear charge Z = 12, mesh radius = 25.0 bohr
self-consistency cycles = 33
matrix M (no unit), order 1s 2s 2px 2py 2pz 3s
  1s   0.79147  0.03889  0.05596  0.05596  0.05596  0.00175
  2s   0.03889  0.24982  0.23026  0.23026  0.23026  0.02052
  2px  0.05596  0.23026  0.41046  0.13682  0.13682  0.02969
  2py  0.05596  0.23026  0.13682  0.41046  0.13682  0.02969
  2pz  0.05596  0.23026  0.13682  0.13682  0.41046  0.02969
  3s   0.00175  0.02052  0.02969  0.02969  0.02969  0.88867
shell: mean u_i, mean v_S, b_i, orbital energy (Ry)
  1s:  -15.14544  -14.19991    0.94553  -92.62173
  2s:   -4.51420   -4.29127    0.22293   -6.21080
  2p:   -3.88945   -4.24329   -0.35385   -3.76295
  3s:   -0.63728   -0.74420   -0.10691   -0.50482
sum of b over six orbitals: size below 1e-9 Ry: True
eigenvalues of 1 - M (no unit): 0.00000 0.12894 0.26945 0.72636 0.72636 0.98756
eigenvalues of reduced matrix (no unit): 0.02183 0.26532 0.72636 0.72636 0.98747
KLI constants with 3s dropped
  c(1s) = 5.41653 Ry = 73.6956 eV
  c(2s) = 1.30800 Ry = 17.7963 eV
  c(2px) = 0.79279 Ry = 10.7865 eV
  c(2py) = 0.79279 Ry = 10.7865 eV
  c(2pz) = 0.79279 Ry = 10.7865 eV
  c(3s) = 0.00000 Ry = 0.0000 eV
constants with 1s dropped instead (Ry): 0.00000 -4.10852 -4.62373 -4.62373 -4.62373 -5.41653
tail point r = 15.1977 bohr
  -2/r = -0.13160 Ry
  v_x, 3s dropped = -0.13160 Ry
  v_x, 1s dropped = -5.54813 Ry
repeated definition: passes to 1e-12 Ry = 195
  measured contraction per pass = 0.8711
  largest eigenvalue of M below one = 0.8711
largest change of c between meshes = 1.2e-12 Ry
KLI total energy = -399.2214 Ry = -5431.68 eV
Hartree-Fock energy, Gaussian basis = -399.2267 Ry
KLI minus Gaussian-basis Hartree-Fock (lower bound on the gap) = 0.0053 Ry
two separate boxes, eigenvalues of 1 - M (no unit): 0.0000 0.0000 0.7639 0.7639
all assertions hold
```
